# Strain and depolarisation tensor of a buried dilational ellipsoid

**Q.** A quantum dot with a larger lattice constant sits coherently in a crystal. I am told that its strain is "$(1+\nu)/(1-\nu)$ times the misfit". Strain is a tensor, and a flat dot cannot be strained like a sphere. Which strain is meant?

**A.** We must first fix the reference lattice. Let the misfit be $\varepsilon_0=(a_{\rm dot}-a_{\rm matrix})/a_{\rm matrix}$. Cut free, the dot would have the strain $\varepsilon_0\delta_{ij}$ relative to the matrix lattice. The total strain $e_{ij}=\tfrac12(\partial_iu_j+\partial_ju_i)$ is also measured from the matrix lattice. What stresses the dot is the difference, the elastic strain

$$e^{\rm el}_{ij}=e_{ij}-\varepsilon_0\chi\,\delta_{ij},$$

where $\chi=1$ inside the dot and $0$ outside. The quoted factor must belong to some part of $e_{ij}$, and equilibrium will show which.

**Q.** Then write the equilibrium condition, with its assumptions.

**A.** The solid is infinite, linear and isotropic, the strains are small, and dot and matrix share the Lamé constants $\lambda,\mu$. Hooke's law acts on the elastic strain:

$$\sigma_{ij}=\lambda\delta_{ij}(e_{kk}-3\varepsilon_0\chi)+2\mu(e_{ij}-\varepsilon_0\chi\delta_{ij})
=\lambda\delta_{ij}e_{kk}+2\mu e_{ij}-3K\varepsilon_0\chi\delta_{ij},$$

with $3K=3\lambda+2\mu$. Setting $\partial_j\sigma_{ij}=0$ gives

$$(\lambda+\mu)\partial_i\partial_ju_j+\mu\nabla^2u_i=3K\varepsilon_0\,\partial_i\chi .$$

This holds across the interface too. A jump in traction would leave an unbalanced surface delta function in $\partial_j\sigma_{ij}$, so the equation includes traction continuity.

**Q.** Three coupled equations with a singular source. How do you solve them without guessing?

**A.** I do guess, and then show that no other solution exists. The source is a gradient, so try $u_i=\partial_i\psi$. Then $\partial_ju_j=\nabla^2\psi$, and the equation becomes

$$\partial_i\left[(\lambda+2\mu)\nabla^2\psi-3K\varepsilon_0\chi\right]=0 .$$

The bracket is constant, and it is zero because the strain vanishes far away. With $\lambda=2\mu\nu/(1-2\nu)$,

$$3K=\frac{2\mu(1+\nu)}{1-2\nu},\qquad \lambda+2\mu=\frac{2\mu(1-\nu)}{1-2\nu},$$

and therefore

$$\nabla^2\psi=\kappa\varepsilon_0\chi,\qquad \kappa=\frac{3K}{\lambda+2\mu}=\frac{1+\nu}{1-\nu}.$$

For uniqueness, let $d_i$ be the difference of two decaying solutions. It satisfies the equation without source, so twice its elastic energy is $\int\sigma_{ij}e_{ij}\,dV=\oint\sigma_{ij}d_in_j\,dS$ over a distant sphere. If $d\sim1/r$ or smaller, then $\sigma\sim1/r^2$ and the integral vanishes as $1/r$. For $K,\mu>0$ the energy density is positive unless the strain is zero, so $d$ is a rigid motion, and decay makes it zero.

**Q.** So your factor multiplies $\nabla^2\psi$, which is the trace of the strain.

**A.** Yes. Inside, $e_{kk}=\kappa\varepsilon_0$, and outside $e_{kk}=0$, for a dot of any shape. For the components we need $\psi$ itself. The Newtonian potential of the body,

$$\phi(\mathbf x)=\int_\Omega\frac{d^3x'}{|\mathbf x-\mathbf x'|},\qquad \nabla^2\phi=-4\pi\chi,$$

gives $\psi=-\kappa\varepsilon_0\phi/4\pi$. Since $e_{ij}=\partial_i\partial_j\psi$,

$$e_{ij}=\kappa\varepsilon_0N_{ij}(\mathbf x),\qquad N_{ij}=-\frac{1}{4\pi}\partial_i\partial_j\phi,\qquad N_{kk}=\chi .$$

The displacement is continuous because the gradient of the potential of a bounded density is continuous.

**Q.** Why call $N_{ij}$ a depolarisation tensor? Nothing here is electric.

**A.** The same geometry appears there. A body with uniform polarisation $\mathbf P$ has the potential $V=-P_j\partial_j\phi/(4\pi\epsilon_0)$, where $\epsilon_0$ is the vacuum permittivity. Its field is

$$E_i=-\partial_iV=\frac{P_j\partial_i\partial_j\phi}{4\pi\epsilon_0}=-\frac{N_{ij}P_j}{\epsilon_0}.$$

**Q.** For a general body $N_{ij}$ depends on position. Why should an ellipsoid be different?

**A.** Take an interior point and use spherical coordinates centred on it, $\mathbf x'=\mathbf x+\rho\mathbf n$. The factor $\rho^2$ in the volume element cancels the inverse square:

$$\partial_i\phi=\int_\Omega\frac{x'_i-x_i}{|\mathbf x'-\mathbf x|^3}d^3x'=\int d\omega\,n_i\,r(\mathbf x,\mathbf n),$$

where $r$ is the distance to the surface along $\mathbf n$. With semi-axes $a_k$ along the coordinate axes, $\sum_k(x_k+rn_k)^2/a_k^2=1$ reads $Ar^2+2Br-D=0$, where

$$A=\sum_k\frac{n_k^2}{a_k^2},\quad B=\sum_k\frac{n_kx_k}{a_k^2},\quad D=1-\sum_k\frac{x_k^2}{a_k^2}>0 .$$

The positive root is $r=(-B+\sqrt{B^2+AD})/A$. Under $\mathbf n\to-\mathbf n$ the square-root term is even. Multiplied by the odd $n_i$, it integrates to zero. What remains is linear in $\mathbf x$:

$$\partial_i\phi=-\sum_j\frac{x_j}{a_j^2}\int d\omega\,\frac{n_in_j}{A}.$$

Terms with $j\ne i$ vanish on reflecting $n_i$. Hence $N$ is constant inside and diagonal, with

$$N_i=\left\langle\frac{n_i^2/a_i^2}{\sum_kn_k^2/a_k^2}\right\rangle,$$

the average being over all directions. The three fractions add to one, as the trace requires.

**Q.** I know the depolarisation factors as a single integral. Does your average agree?

**A.** The averaged fraction does not depend on the length of its vector. So I may replace $\mathbf n$ by a vector $\mathbf y$ of any length, weighted by the normalised Gaussian $\pi^{-3/2}e^{-y^2}$. Write the denominator as $1/A=\int_0^\infty e^{-tA}dt$ and set $q_k=1+t/a_k^2$:

$$N_i=\int_0^\infty\!dt\;\pi^{-3/2}\!\int d^3y\,\frac{y_i^2}{a_i^2}\,e^{-\sum_kq_ky_k^2}.$$

Each one-dimensional integral is $\sqrt{\pi/q_k}$, and the factor $y_i^2$ multiplies its own by $1/(2q_i)$. Thus

$$N_i=\int_0^\infty\frac{dt}{2a_i^2q_i\sqrt{q_1q_2q_3}}
=\frac{a_1a_2a_3}{2}\int_0^\infty\frac{ds}{(a_i^2+s)\sqrt{(a_1^2+s)(a_2^2+s)(a_3^2+s)}},$$

because $a_k^2q_k=a_k^2+t$, with $t$ renamed $s$. The strain inside the ellipsoid is therefore

$$e_{ij}=\frac{1+\nu}{1-\nu}\,\varepsilon_0N_i\delta_{ij}\quad\text{(no sum)}.$$

**Q.** I would trust this more if it came out of a calculation that never mentions $\phi$.

**A.** The source term equals a body force $-3K\varepsilon_0\nabla\chi$, that is, an outward force $3K\varepsilon_0\mathbf n\,dS$ on each surface element. One can sum the Kelvin displacement of a point force over the surface and differentiate numerically. For semi-axes in the ratio 3:2:1, unit misfit and $\nu=0.312$, the formula gives $\kappa N=(0.29815,\,0.50961,\,1.09980)$. The force sum gives the same digits at the centre and at $(0.6,-0.4,0.2)$. The largest difference in any component, shears included, is $4\times10^{-11}$.

The same sum for a cube of half-edge 1 gives $e_{xx}=0.636$ at the centre and $0.753$ halfway to a face. The trace is $1.9076=\kappa$ at both points. The cube keeps the trace and loses the uniformity.

**Q.** Give me limits that I can check by hand.

**A.** For a sphere the three factors are equal, so $N_i=1/3$ and $e=\kappa\varepsilon_0/3$. Check it radially. Outside, $u_r=eR^3/r^2$, which gives $\sigma_{rr}=2\mu\,\partial_ru_r=-4\mu e$ at $r=R$. Inside, $\sigma_{rr}=3K(e-\varepsilon_0)$. Equating them,

$$e=\frac{3K}{3K+4\mu}\varepsilon_0=\frac{K}{\lambda+2\mu}\varepsilon_0=\frac{\kappa}{3}\varepsilon_0,$$

where $3K+4\mu=3(\lambda+2\mu)$ was used.

For an oblate spheroid with semi-axes $a,a,c$, put $m=a/c>1$, $q=\sqrt{m^2-1}$ and $n_z=v$. The direction average is

$$N_z=\int_0^1\frac{m^2v^2\,dv}{1+q^2v^2}=\frac{m^2}{q^2}\left(1-\frac{\arctan q}{q}\right),\qquad N_x=N_y=\frac{1-N_z}{2}.$$

The integral follows from $v^2/(1+q^2v^2)=q^{-2}[1-1/(1+q^2v^2)]$. For a thin plate $\arctan q\to\pi/2$, so $N_z\simeq1-\pi c/2a$. In the limit the total strain is $\kappa\varepsilon_0$ along $z$ and zero in the plane. The elastic strain is then $-\varepsilon_0$ in the plane and $(\kappa-1)\varepsilon_0=2\nu\varepsilon_0/(1-\nu)$ along $z$, which is the Poisson response of a film under biaxial compression. Among spheroids, this is the only limit in which a single component carries the whole factor $\kappa$.

For a long needle, $m\to0$, the averaged fraction $m^2v^2/(m^2v^2+1-v^2)$ goes to zero except at $v=1$. So $N_z\to0$ and $N_x=N_y\to1/2$. The needle is locked to the matrix along its length and expands sideways by $\kappa\varepsilon_0/2$.

**Q.** Electrons respond to the elastic strain, I suppose, so what does shape do to them?

**A.** The elastic trace is

$$e^{\rm el}_{kk}=(\kappa-3)\varepsilon_0=\frac{1+\nu-3+3\nu}{1-\nu}\varepsilon_0=-\frac{2(1-2\nu)}{1-\nu}\varepsilon_0 ,$$

which does not contain the shape. With a gap deformation potential $a_g$, the hydrostatic gap change $a_ge^{\rm el}_{kk}$ is the same for a sphere and a plate. In a spheroid, shape enters through

$$e^{\rm el}_{xx}-e^{\rm el}_{zz}=\kappa\varepsilon_0(N_x-N_z).$$

**Q.** And what does that difference do to the valence band? Please trace the sign.

**A.** Describe the band top by $p$-like states with orbital angular momentum $L=1$ and spin. In the electron-energy convention the strain term without its hydrostatic part is

$$H=-3b\sum_i\left(L_i^2-\tfrac23\right)e^{\rm el}_{ii},$$

with $b<0$ in the semiconductors considered here. Let $s=b(e^{\rm el}_{xx}-e^{\rm el}_{zz})$. For $L_z=\pm1$, $\langle L_z^2\rangle=1$ and $\langle L_x^2\rangle=\langle L_y^2\rangle=\tfrac12$, so the energy is $-3b(-\tfrac13e^{\rm el}_{xx}+\tfrac13e^{\rm el}_{zz})=s$. For $L_z=0$ the averages are $0,1,1$, and the energy is $-2s$. The heavy hole has $L_z=1$ with spin up (or its reverse) and moves by $s$. The light hole is two thirds $L_z=0$ and one third $L_z=\pm1$, so it moves by $\tfrac23(-2s)+\tfrac13s=-s$, provided the split-off band is far away.

In an oblate dot with $\varepsilon_0>0$ we have $N_x<N_z$. The strain difference is negative, $s$ is positive, and the heavy hole is on top. The gap between the conduction edge and the heavy-hole edge changes by

$$\Delta E_g=a_ge^{\rm el}_{kk}-s .$$

**Q.** Put in numbers for a dot that someone might grow.

**A.** Take an InAs-like dot in GaAs with semi-axes 10, 10 and 2.5 nm. Rough typical inputs are $\varepsilon_0=0.07$, $a_g=-6$ eV, $b=-1.8$ eV and matrix constants $C_{11},C_{12},C_{44}=119,54,59$ GPa.

The crystal is cubic, so a Poisson ratio must be chosen. I choose $\nu=C_{12}/(C_{11}+C_{12})=0.312$, because it makes a thin (001) plate correct when the plate has the matrix constants. There $\sigma_{zz}=0$ means $C_{11}(e_{zz}-\varepsilon_0)-2C_{12}\varepsilon_0=0$, so $e_{zz}/\varepsilon_0=(C_{11}+2C_{12})/C_{11}$. This equals $\kappa$ for that $\nu$, and its value is $227/119=1.9076$.

With $m=4$ and $q=\sqrt{15}$, $N_z=0.7036$ and $N_x=0.1482$. The total trace is $1.9076\times0.07=0.13353$, hence

$$e_{xx}=0.13353\times0.1482=0.0198,\qquad e_{zz}=0.13353\times0.7036=0.0940 .$$

Subtracting 0.07 leaves elastic strains of $-0.0502$ in the plane and $+0.0240$ along $z$, with trace $-0.0765$. The dot is compressed in volume but stretched along its short axis. The band edges follow:

$$a_ge^{\rm el}_{kk}=(-6)(-0.0765)=0.459\ \text{eV},\qquad s=(-1.8)(-0.0742)=0.134\ \text{eV},$$

$$\Delta E_g=0.459-0.134=0.325\ \text{eV}.$$

At the same misfit and constants, a sphere has $s=0$ and a gap change of 0.46 eV. A thin plate has $s=1.8\times0.1335=0.240$ eV and a gap change of 0.22 eV. In this isotropic model and with these constants, going from a sphere to a thin plate roughly halves the strain-induced opening of this gap without changing the volume strain.

**Q.** The heavy-light splitting would be $2s=0.267$ eV. Is the split-off band really far away on that scale?

**A.** No. With a rough split-off energy $\Delta=0.4$ eV it matters. The split-off state is one third $L_z=0$ and two thirds $L_z=\pm1$, so its own strain shift is $\tfrac13(-2s)+\tfrac23s=0$. Its coupling to the light hole has size $\tfrac{\sqrt2}{3}|{-2s}-s|=\sqrt2\,s$. The upper level of that pair is

$$E_{\rm lh}=\tfrac12\left[-s-\Delta+\sqrt{(\Delta-s)^2+8s^2}\right]=-0.036\ \text{eV}.$$

The splitting is then 0.169 eV. The heavy hole has no partner in this six-state model, so $\Delta E_g$ does not change.

**Q.** You made the crystal isotropic and the dot as stiff as its matrix. Can you tell what that costs?

**A.** Yes, because the interior strain stays uniform in an anisotropic matrix. Let a uniform stress $\tau_{ij}$ be subtracted from Hooke's law inside the ellipsoid. A Fourier integral in spherical coordinates splits $\chi$ into functions of one coordinate $p=\mathbf n\cdot\mathbf x$:

$$\chi(\mathbf x)=-\frac1{8\pi^2}\int d\omega\,S''(p),\qquad S(p)=\frac{\pi a_1a_2a_3}{h^3}(h^2-p^2),\quad h^2=\sum_ka_k^2n_k^2 ,$$

where $S$ is the area of the planar slice at $p$. At interior points $|p|<h$, so $S''$ is constant. For a source $\tau_{ij}f(p)$, put $u_i=w_iF(p)$ with $F'=f$. Equilibrium gives $M_{ik}w_k=\tau_{ij}n_j$, with $M_{ik}=C_{ijkl}n_jn_l$, and the strain is the symmetric part of $n_iw_jf$. Summing over directions,

$$e_{ij}=\frac{1}{4\pi}\int d\omega\,\frac{a_1a_2a_3}{h^3}\,\tfrac12(n_iw_j+n_jw_i)\equiv(P\tau)_{ij},$$

which is uniform. If the dot has its own stiffness $C_d$, its stress $C_d(e-\varepsilon_0I)$ can be written as $C_me-\tau$. This fixes $\tau$, and $e=P\tau$ becomes the linear equation

$$e=P\left[C_me-C_d(e-\varepsilon_0I)\right].$$

For cubic constants equal to those of the matrix, the elastic strains are $-0.0555$ and $+0.0230$, and $\Delta E_g=0.386$ eV. That is 19% above the isotropic 0.325 eV. The trace has changed as well, to $-0.0879$, while a thin (001) plate keeps $-0.0765$. In a cubic crystal the volume strain therefore does depend on shape, and a choice of $\nu$ that suits a plate does not suit an aspect ratio of 4 equally well. Giving the dot rough InAs constants of 83, 45 and 40 GPa raises the gap change to 0.399 eV. The limiting shapes move more. A thin plate obeys $\sigma_{zz}=0$ with its own constants, so $e^{\rm el}_{zz}=2(45/83)\times0.07=0.0759$, the trace is $-0.0641$ and $\Delta E_g=0.385-0.263=0.12$ eV. The same linear equation gives about 0.65 eV for a sphere. With these constants, going from sphere to plate cuts the gap change by about a factor of five, not two.

**Q.** The dot is also buried only so deep. Does the surface spoil the infinite solid?

**A.** Far from the dot $\phi\to V/r$, with $V=\tfrac43\pi a_1a_2a_3=1047\ {\rm nm}^3$. On the axis $\partial_z^2(1/z)=2/z^3$, so

$$e_{zz}\simeq-\kappa\varepsilon_0\frac{V}{2\pi z^3}.$$

At 60 nm this is $-1.03\times10^{-4}$, against $-1.00\times10^{-4}$ from the full surface sum. At 30 nm the full value is $-7.3\times10^{-4}$, about 1% of the misfit. For a free surface 30 nm above the centre, this is the scale of the field that the surface disturbs. The correction has to travel back, so I expect at most a few times $10^{-4}$ at the dot. That is an order-of-magnitude estimate, and it fails for a thin cap.

**Q.** Then how close is 0.325 eV to a real InAs dot?

**A.** The size and misfit are in the usual range for such dots, but pure InAs is an extreme composition. Real dots are often lens-shaped or like truncated pyramids, contain some gallium and sit on a wetting layer. Their strain is then not uniform, as the cube illustrates. For a pure InAs dot, elastic isotropy is the costliest of the assumptions sized here: for the $\nu$ chosen above, and with the softer dot included, the change is from 0.325 to about 0.40 eV. Another choice of $\nu$ changes the size of this correction and can reverse its sign. Mixing takes 0.03 eV off the isotropic value for each 10% by which it lowers the misfit, apart from its effect on the unstrained gap, so a gallium fraction above about a quarter outweighs the elastic correction. Referring the elastic strain to the dot's own lattice divides it by $1.07$ and gives 0.304 eV, so a 7% misfit is at the edge of linear theory. Nonlinear elasticity and nonlinear deformation potentials are not estimated.

**Q.** May I add 0.325 eV to the bulk gap and predict the emission line?

**A.** No. It is a shift of band edges. Confinement along the 5 nm height costs an electron of rough mass $0.04\,m_e$ about $\hbar^2\pi^2/(2m\cdot(5\,{\rm nm})^2)=0.38$ eV between infinite walls. The electron barrier cannot exceed the gap difference between GaAs and the strained dot, about 0.7 to 0.8 eV. Finite walls 0.5 to 0.75 eV high, with the same width and mass, cut the energy to 0.15 to 0.17 eV, but it remains a sizeable fraction of the strain shift. Warming from 0 to 300 K narrows the bulk gap by roughly 0.065 eV, while differential expansion changes the misfit by at most about $4.5\times10^{-4}$, or 0.6% of its value. This is an upper estimate, because it keeps the room-temperature difference of the expansion coefficients down to 0 K, although both coefficients fall towards zero on cooling. An emission energy needs the confined states and the electron-hole attraction, with these strained band edges as input. The numerical output lists the values used.

## Numbers as computed

```
TEST ELLIPSOID, semi-axes 3, 2, 1 (ratios only), misfit 1
N1 N2 N3: 0.15630  0.26715  0.57655
kappa*N: 0.29815  0.50961  1.09980
point-force strain, centre: 0.29815  0.50961  1.09980
point-force strain, (0.6,-0.4,0.2): 0.29815  0.50961  1.09980
largest difference inside, all components: 3.8e-11
point-force strain outside, (2.5,1.8,1.5): -0.00409  0.00793  -0.00384
CUBE, half-edge 1, misfit 1
e_xx at centre, at (0.5,0,0): 0.6359  0.7530
trace at the same points: 1.9076  1.9076
DOT INPUTS (rough typical values)
semi-axes (nm): 10.0  10.0  2.5
misfit: 0.070
matrix C11 C12 C44 (GPa): 119  54  59
dot C11 C12 C44 (GPa): 83  45  40
gap and shear potentials a_g, b (eV): -6.0  -1.8
split-off energy (eV): 0.40
DOT RESULTS
Poisson ratio: 0.3121   kappa: 1.9076
N_x N_y N_z: 0.14818  0.14818  0.70364
total strain xx yy zz: 0.01979  0.01979  0.09396
trace of total strain: 0.13353
elastic strain xx yy zz: -0.05021  -0.05021  0.02396
trace of elastic strain: -0.07647
hydrostatic gap change (eV): 0.459
heavy-hole edge shift (eV): 0.134
electron to heavy-hole gap change (eV): 0.325
heavy-light splitting, no split-off coupling (eV): 0.267
LEFT OUT OF THE MODEL
heavy-light splitting with split-off coupling (eV): 0.169
elastic strain, cubic, equal stiffness: -0.05545  -0.05545  0.02300
gap change, cubic, equal stiffness (eV): 0.386
elastic strain, cubic, softer dot: -0.06029  -0.06029  0.02764
gap change, cubic, softer dot (eV): 0.399
gap change, strain referred to dot lattice (eV): 0.304
gap change with misfit cut by 10% by mixing (eV): 0.293
electron mass for confinement (m_e): 0.04; height (nm): 5.0
infinite-wall vertical confinement (eV): 0.38
expansion difference (1/K): 1.5e-06; T (K): 300
thermal change of misfit, 0 K to T: 4.5e-04
Varshni inputs (meV/K, K): 0.28  90
thermal gap narrowing, 0 K to T (eV): 0.065
e_zz on axis at 30 nm and 60 nm: -7.32e-04  -9.99e-05
```
